# Static gain and relaxation bandwidth of a stabilized negative-capacitance stack: a numerical check

```python
"""
Result under test: a Landau-Khalatnikov ferroelectric in series with a
dielectric has (static gain)*(relaxation rate) = 1/(rho*t_f*c_d), whatever the
negative capacitance at fixed t_f, if polarization carries all the
ferroelectric charge.
With background permittivity eps_b the exact invariant is
(G - G_inf)*rate = c_d*t_f/(rho*K**2), K = c_d*t_f + eps_b.

Symbols (SI inside the program): P polarization, E_f ferroelectric field,
rho*dP/dt = E_f - alpha*P - beta*P**3, D = eps_b*E_f + P,
t_f, t_d thicknesses, c_d dielectric capacitance per area,
a = alpha + 3*beta*P0**2 slope at bias P0, G = dV_d/dV static gain,
G_inf = instantaneous gain, rate = small-signal relaxation rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

eps0 = const.epsilon_0
nm = 1e-9
MV_cm = 1e8        # V/m
uC_cm2 = 1e-2      # C/m^2

# Rough typical inputs; rho is a round model value
t_f, t_d = 15 * nm, 2 * nm
P_r, E_c = 20 * uC_cm2, 1 * MV_cm
eps_b, eps_d = 20 * eps0, 3.9 * eps0
rho = 1.0          # ohm m
c_d = eps_d / t_d
alpha = -1.5 * np.sqrt(3) * E_c / P_r
beta = -alpha / P_r**2


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# The Landau curve must reproduce the chosen coercive field and remanence
peak = minimize_scalar(lambda p: alpha * p + beta * p**3,
                       bounds=(0, P_r), method="bounded",
                       options={"xatol": 1e-10})
assert close(-peak.fun, E_c, 1e-8)
root = brentq(lambda p: alpha * p + beta * p**3, 0.5 * P_r, 2 * P_r)
assert close(root, P_r, 1e-9)


def measure(al, background, bias=0.0, thick=t_f, step=1e-4):
    """Integrate the nonlinear law after a voltage step; read the trace."""
    circuit = np.array([[thick, 1.0], [background, -c_d]])
    inverse = np.linalg.inv(circuit)   # unknowns: E_f and V_d

    def fields(p, volt):
        return inverse @ np.array([volt, -p])

    e0 = al * bias + beta * bias**3
    vd0 = (background * e0 + bias) / c_d
    volt = e0 * thick + vd0 + step

    def slope(t_ns, y):
        e_f = fields(y[0], volt)[0]
        return [1e-9 * (e_f - al * y[0] - beta * y[0]**3) / rho]

    times = [0.0, 0.2, 0.8, 100.0]     # ns
    sol = solve_ivp(slope, (0, 100.0), [bias], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-15)
    assert sol.success
    vd = np.array([fields(p, volt)[1] for p in sol.y[0]])
    rate = np.log((vd[3] - vd[1]) / (vd[3] - vd[2])) / 0.6e-9
    return (vd[3] - vd0) / step, (vd[0] - vd0) / step, rate


def formulas(a, background, thick=t_f):
    K = c_d * thick + background
    return ((1 + background * a) / (1 + a * K), background / K,
            (a + 1 / K) / rho)


# Step-response tests over alpha, and at a nonzero bias
K = c_d * t_f + eps_b
ideal_product = 1 / (rho * t_f * c_d)
exact_invariant = c_d * t_f / (rho * K**2)
bias_P = 5 * uC_cm2
cases = [("alpha x 0.5", 0.5 * alpha, 0.0), ("alpha x 1.0", alpha, 0.0),
         ("alpha x 1.5", 1.5 * alpha, 0.0), ("bias 5 uC/cm2", alpha, bias_P)]
ideal_rows, full_rows = [], []
for name, al, p0 in cases:
    a = al + 3 * beta * p0**2
    for background, rows in ((0.0, ideal_rows), (eps_b, full_rows)):
        G, G_inf, rate = measure(al, background, p0)
        G_th, Ginf_th, rate_th = formulas(a, background)
        assert close(G, G_th, 1e-3) and close(rate, rate_th, 1e-3)
        assert abs(G_inf - Ginf_th) < 1e-5
        rows.append((name, G, G_inf, rate))
    assert close(ideal_rows[-1][1] * ideal_rows[-1][3], ideal_product, 1e-3)
    _, G, G_inf, rate = full_rows[-1]
    assert close((G - G_inf) * rate, exact_invariant, 1e-3)
bare = [r[1] * r[3] for r in full_rows]
assert max(bare) / min(bare) > 1.1     # bare product is not invariant here

# Changing negative capacitance through thickness does change the product
thin = 12 * nm
G, _, rate = measure(alpha, 0.0, thick=thin)
thin_product = G * rate
assert close(thin_product / ideal_product, t_f / thin, 1e-3)

# Stability limit: sign of the restoring force at zero source voltage
for factor, stable in ((0.99, True), (1.01, False)):
    e_f = np.linalg.solve([[t_f, 1.0], [eps_b, -c_d]], [0.0, -1e-6])[0]
    force = e_f + factor / K * 1e-6
    assert (force < 0) == stable


# Half-power frequency from impedances, with an ohmic source resistance
def half_power(a, r_source):
    def gain(w):
        z_d = 1 / (1j * w * c_d)
        z_f = rho * t_f + a * t_f / (1j * w)
        return abs(z_d / (z_d + z_f + r_source))
    static = gain(1e3)
    log_w = brentq(lambda x: gain(np.exp(x)) - static / np.sqrt(2),
                   np.log(1e5), np.log(1e13))
    return static, np.exp(log_w)


for al in (0.5 * alpha, 1.5 * alpha):
    for r_source in (0.0, 0.5 * rho * t_f):
        G, w_half = half_power(al, r_source)
        assert close(G * w_half, 1 / ((rho * t_f + r_source) * c_d), 1e-6)

# Nonlinearity and oxide field for a 50 mV step
V_sig = 0.05


def source_voltage(p):
    e_f = alpha * p + beta * p**3
    return e_f * t_f + (eps_b * e_f + p) / c_d


P_sig = brentq(lambda p: source_voltage(p) - V_sig, 0, 0.1, xtol=1e-15)
E_sig = alpha * P_sig + beta * P_sig**3
V_d_sig = (eps_b * E_sig + P_sig) / c_d
G_nom, Ginf_nom, rate_nom = formulas(alpha, eps_b)
gain_shift = V_d_sig / V_sig / G_nom - 1
assert abs(gain_shift) < 0.01
oxide_field = V_d_sig / t_d
breakdown = 10 * MV_cm                # rough
assert oxide_field < breakdown

# Lead resistance for a small capacitor
lead, area = 50.0, 1e-12              # ohm, m^2
lead_ratio = lead * area / (rho * t_f)

# Direct tunnelling, zero-bias conductance, with the bare exponential as the
# transmission. The barrier's prefactor, left out here, depends on the electrodes
# and can change the conductance and the escape time severalfold.
barrier, mass = 3.1, 0.4              # eV, electron masses; rough
kappa = np.sqrt(2 * mass * const.m_e * barrier * const.e) / const.hbar
g_leak = (const.e**2 / const.h / (2 * np.pi) * np.exp(-2 * kappa * t_d)
          * (kappa / t_d + 1 / (2 * t_d**2)))
x0 = kappa * t_d
integral = quad(lambda u: u * np.exp(-2 * (np.hypot(x0, u) - x0)), 0, 40,
                epsabs=1e-12)[0]
g_quad = (2 * const.e**2 / const.h * np.exp(-2 * x0)
          * integral / (2 * np.pi * t_d**2))
assert close(g_leak, g_quad, 1e-7)

# Leakage turns the stabilized state into a saddle
c_sum = c_d + eps_b / t_f
row_P = np.array([-alpha / rho, -1 / (rho * t_f)])
row_V = (row_P - np.array([0, g_leak])) / c_sum
modes = np.sort(np.linalg.eigvals(np.array([row_P, row_V])).real)
escape = modes[1]
assert modes[0] < 0 < escape
assert close(-modes[0], rate_nom, 1e-2)
assert close(escape, -alpha * g_leak * t_f / (1 + alpha * K), 1e-2)


# Lateral polarization wave: depolarizing coefficient and domain criterion
def depol(q):
    return 1 / (t_f * q * (eps_b / np.tanh(q * t_f)
                           + eps_d / np.tanh(q * t_d)))


def needed_gradient(log_q):
    q = np.exp(log_q)
    return (-alpha - depol(q)) / q**2


grid = np.linspace(np.log(1e7), np.log(1e10), 2001)
best = grid[np.argmax(needed_gradient(grid))]
opt = minimize_scalar(lambda x: -needed_gradient(x),
                      bounds=(best - 0.1, best + 0.1), method="bounded")
k_need, q_c = -opt.fun, np.exp(opt.x)
assert k_need > 0

# Poisson equation on a grid as an independent check of the coefficient
h = 0.02 * nm
n_f, n_d = round(t_f / h), round(t_d / h)
eps_cell = np.r_[np.full(n_f, eps_b), np.full(n_d, eps_d)]
left, right = eps_cell[:-1], eps_cell[1:]
bands = np.zeros((3, n_f + n_d - 1))
bands[0, 1:] = -right[:-1] / h
bands[1] = (left + right) / h + q_c**2 * h * (left + right) / 2
bands[2, :-1] = -left[1:] / h
charge = np.zeros(n_f + n_d - 1)
charge[n_f - 1] = 1.0
phi = solve_banded((1, 1), bands, charge)
assert close(phi[n_f - 1] / t_f, depol(q_c), 1e-3)

# Domain-wall profile at the threshold gradient coefficient found above, which
# holds only for waves uniform through the film thickness
wall = np.sqrt(2 * k_need / -alpha)
x = np.linspace(-3, 3, 13) * wall
dx = 1e-3 * wall


def profile(s):
    return P_r * np.tanh(s / wall)


curv = (profile(x + dx) - 2 * profile(x) + profile(x - dx)) / dx**2
residual = k_need * curv - alpha * profile(x) - beta * profile(x)**3
assert np.max(abs(residual)) < 1e-5 * abs(alpha) * P_r

# Printed example
print(f"ferroelectric thickness: {t_f/nm:.1f} nm")
print(f"SiO2 thickness: {t_d/nm:.1f} nm")
print(f"remanent polarization (rough): {P_r/uC_cm2:.1f} uC/cm2")
print(f"intrinsic coercive field (rough): {E_c/MV_cm:.1f} MV/cm")
print(f"relative background permittivity (rough): {eps_b/eps0:.1f}")
print(f"relative SiO2 permittivity (rough): {eps_d/eps0:.1f}")
print(f"viscosity rho (model value): {rho*100:.0f} ohm cm")
print(f"alpha: {alpha*uC_cm2/MV_cm:.4f} (MV/cm)/(uC/cm2)")
print(f"beta: {beta*uC_cm2**3/MV_cm:.4e} (MV/cm)/(uC/cm2)^3")
print(f"1/(alpha*eps0): {1/(alpha*eps0):.2f} (no unit)")
print(f"K/eps0: {K/eps0:.2f} (no unit)")
print(f"dielectric capacitance: {c_d*100:.3f} uF/cm2")
print(f"C_F without background: {100/(alpha*t_f):.3f} uF/cm2")
print(f"C_F with background: {100*(eps_b+1/alpha)/t_f:.3f} uF/cm2")
print(f"|alpha|*K, stable below 1: {-alpha*K:.4f}")
print("WITHOUT BACKGROUND: G; rate (1/ns); G*rate (1/ns)")
for name, G, G_inf, rate in ideal_rows:
    print(f"  {name}: {G:.4f}; {rate/1e9:.4f}; {G*rate/1e9:.4f}")
print(f"formula 1/(R c_D): {ideal_product/1e9:.4f} 1/ns")
print(f"same, times hbar: {ideal_product*const.hbar/const.e:.4e} eV")
print(f"product for 12 nm film: {thin_product/1e9:.4f} 1/ns")
print("WITH BACKGROUND: G; rate; G*rate; (G-G_inf)*rate (rates 1/ns)")
for name, G, G_inf, rate in full_rows:
    print(f"  {name}: {G:.4f}; {rate/1e9:.4f}; {G*rate/1e9:.4f}; "
          f"{(G-G_inf)*rate/1e9:.4f}")
print(f"instantaneous gain G_inf: {Ginf_nom:.4f}")
print(f"formula for exact invariant: {exact_invariant/1e9:.4f} 1/ns")
print(f"same, times hbar: {exact_invariant*const.hbar/const.e:.4e} eV")
print("NEGLECTED EFFECTS, nominal film with background")
print(f"source step: {V_sig*1000:.0f} mV")
print(f"dielectric voltage after step: {V_d_sig*1000:.2f} mV")
print(f"polarization after step: {P_sig/uC_cm2:.4f} uC/cm2")
print(f"change of V_d/V over the whole step from cubic term: {100*gain_shift:.4f} percent")
print(f"oxide field: {oxide_field/MV_cm:.3f} MV/cm")
print(f"oxide breakdown field (rough): {breakdown/MV_cm:.0f} MV/cm")
print(f"lead: {lead:.0f} ohm; capacitor area: {area*1e12:.1f} um2")
print(f"lead resistance / R: {100*lead_ratio:.3f} percent")
print(f"barrier (rough): {barrier:.1f} eV; mass (rough): {mass:.1f} m_e")
print(f"tunnelling conductance: {g_leak/1e4:.3e} S/cm2")
print(f"relaxation time: {1e9/rate_nom:.3f} ns")
print(f"leakage escape time: {1e6/escape:.2f} us")
print(f"critical wavelength at threshold, waves uniform through film: {2*np.pi/q_c/nm:.2f} nm")
print(f"threshold wall parameter w, waves uniform through film only: {wall/nm:.3f} nm")
print("all assertions hold")
```

Running it gives:

```
ferroelectric thickness: 15.0 nm
SiO2 thickness: 2.0 nm
remanent polarization (rough): 20.0 uC/cm2
intrinsic coercive field (rough): 1.0 MV/cm
relative background permittivity (rough): 20.0
relative SiO2 permittivity (rough): 3.9
viscosity rho (model value): 100 ohm cm
alpha: -0.1299 (MV/cm)/(uC/cm2)
beta: 3.2476e-04 (MV/cm)/(uC/cm2)^3
1/(alpha*eps0): -86.94 (no unit)
K/eps0: 49.25 (no unit)
dielectric capacitance: 1.727 uF/cm2
C_F without background: -5.132 uF/cm2
C_F with background: -3.951 uF/cm2
|alpha|*K, stable below 1: 0.5665
WITHOUT BACKGROUND: G; rate (1/ns); G*rate (1/ns)
  alpha x 0.5: 1.2022; 3.2117; 3.8612
  alpha x 1.0: 1.5070; 2.5622; 3.8612
  alpha x 1.5: 2.0188; 1.9127; 3.8612
  bias 5 uC/cm2: 1.3762; 2.8058; 3.8612
formula 1/(R c_D): 3.8612 1/ns
same, times hbar: 2.5415e-06 eV
product for 12 nm film: 4.8265 1/ns
WITH BACKGROUND: G; rate; G*rate; (G-G_inf)*rate (rates 1/ns)
  alpha x 0.5: 1.2347; 1.6437; 2.0295; 1.3620
  alpha x 1.0: 1.7760; 0.9942; 1.7657; 1.3620
  alpha x 1.5: 4.3577; 0.3447; 1.5019; 1.3620
  bias 5 uC/cm2: 1.5064; 1.2378; 1.8646; 1.3620
instantaneous gain G_inf: 0.4061
formula for exact invariant: 1.3620 1/ns
same, times hbar: 8.9646e-07 eV
NEGLECTED EFFECTS, nominal film with background
source step: 50 mV
dielectric voltage after step: 88.79 mV
polarization after step: 0.1991 uC/cm2
change of V_d/V over the whole step from cubic term: -0.0100 percent
oxide field: 0.444 MV/cm
oxide breakdown field (rough): 10 MV/cm
lead: 50 ohm; capacitor area: 1.0 um2
lead resistance / R: 0.333 percent
barrier (rough): 3.1 eV; mass (rough): 0.4 m_e
tunnelling conductance: 2.256e-01 S/cm2
relaxation time: 1.006 ns
leakage escape time: 9.86 us
critical wavelength at threshold, waves uniform through film: 21.33 nm
threshold wall parameter w, waves uniform through film only: 2.546 nm
all assertions hold
```
